# Why pore scattering peaks near the critical exit angle: a numerical check

```python
"""
Result under test: X-rays scattered by a small pore below a flat surface leave
at exit angle alpha with the Born intensity multiplied by |t|^2 (and by depth
attenuation), t = 2 kz/(kz + kf). For a deep, lossless medium this factor
peaks at the critical angle with height 4.
Symbols: k vacuum wavenumber (1/nm); kz, kf normal wavenumbers in vacuum and
medium; n^2 = 1 - 2 delta + 2i beta; depth z is positive into the medium.
The wave-equation solver below contains no Fresnel coefficients.
Lengths are in nm and angles in radians unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf, j1

# Rough regime of porous organosilicate glass on silicon
energy_eV = 8000.0
film_electrons = 350.0       # electrons per nm^3, averaged over pores
silicon_electrons = 700.0
film_attenuation = 300e3     # nm
silicon_attenuation = 70e3   # nm
thickness = 300.0
porosity = 0.30
radius = 1.0
incident = np.radians(0.30)
lateral_q = 0.5              # 1/nm
roughness = 0.5
resolution_deg = 0.01        # full width at half maximum

wavelength = const.h * const.c / (const.e * energy_eV) * 1e9
k = 2 * np.pi / wavelength
electron_radius = const.physical_constants["classical electron radius"][0] * 1e9


def optical(electrons, attenuation):
    delta = electron_radius * wavelength**2 * electrons / (2 * np.pi)
    beta = wavelength / (4 * np.pi * attenuation)
    return delta, beta


film = optical(film_electrons, film_attenuation)
silicon = optical(silicon_electrons, silicon_attenuation)
lossless = (film[0], 0.0)
critical = np.arcsin(np.sqrt(2 * film[0]))
critical_si = np.arcsin(np.sqrt(2 * silicon[0]))


def inside(alpha, medium):
    return k * np.sqrt(np.sin(alpha)**2 - 2 * medium[0] + 2j * medium[1])


def transmission(alpha, medium):
    kz = k * np.sin(alpha)
    return 2 * kz / (kz + inside(alpha, medium))


# Free-electron dispersion gives the refractive decrement independently
plasma_squared = film_electrons * 1e27 * const.e**2 / (const.epsilon_0 * const.m_e)
omega = energy_eV * const.e / const.hbar
assert np.isclose(2 * film[0], plasma_squared / omega**2, rtol=1e-6)


def solve_wave(squared, step, top, bottom, rhs):
    """Finite-volume wave equation with outgoing waves at both ends."""
    size = len(squared)
    bands = np.zeros((3, size), complex)
    bands[0, 1:] = 1 / step
    bands[2, :-1] = 1 / step
    bands[1] = -2 / step + step * squared
    bands[1, 0] = -1 / step + step * squared[0] / 2 + 1j * top
    bands[1, -1] = -1 / step + step * squared[-1] / 2 + 1j * bottom
    return solve_banded((1, 1), bands, rhs)


step = 0.1
grid = np.arange(-200, 1001) * step
sharp = np.where(grid > step / 2, 1.0, 0.0)
sharp[200] = 0.5
rough = 0.5 * (1 + erf(grid / (np.sqrt(2) * roughness)))


def emission_ratio(alpha, depth, medium, profile=sharp):
    """Amplitude radiated into vacuum, divided by that without a medium."""
    kz = k * np.sin(alpha)
    rhs = np.zeros(len(grid), complex)
    rhs[200 + int(round(depth / step))] = -1
    change = k**2 * (-2 * medium[0] + 2j * medium[1])
    covered = solve_wave(kz**2 + change * profile, step, kz,
                         inside(alpha, medium), rhs)
    free = solve_wave(kz**2 + 0 * profile, step, kz, kz, rhs)
    return covered[0] / free[0]


# Exit factor, including phase, from a source buried in the medium
for medium in (lossless, film):
    for ratio in (0.6, 0.9, 1.0, 1.1, 2.0):
        for depth in (0.0, 30.0):
            alpha = ratio * critical
            kz, kf = k * np.sin(alpha), inside(alpha, medium)
            expected = transmission(alpha, medium) * np.exp(1j * (kf - kz) * depth)
            assert abs(emission_ratio(alpha, depth, medium) - expected) < 2e-3

# Peak position and height, found from radiation alone
ratios = np.linspace(0.8, 1.2, 41)
for depth in (0.0, 30.0):
    scan = [abs(emission_ratio(x * critical, depth, lossless))**2 for x in ratios]
    assert np.argmax(scan) == 20
    assert abs(max(scan) - 4) < 5e-3
born_limit = abs(emission_ratio(20 * critical, 0.0, lossless))**2
assert abs(born_limit - 1) < 5e-3

# Half-height angles of the lossless peak
s_half = np.sqrt(2) - 1
half_low = np.arcsin(np.sin(critical) / np.sqrt(2))
half_high = np.arcsin(np.sin(critical) / np.sqrt(1 - s_half**2))
for alpha in (half_low, half_high):
    assert abs(abs(emission_ratio(alpha, 0.0, lossless))**2 - 2) < 5e-3


# Absorption at the critical angle
def lossy_height(b):
    return 4 / (1 + np.sqrt(2 * b) + b)


for b in (0.001, film[1] / film[0], 0.1):
    computed = abs(emission_ratio(critical, 0.0, (film[0], b * film[0])))**2
    assert abs(computed - lossy_height(b)) < 5e-3


# Entrance and exit factors together: response to a weak buried layer
def layer_response(alpha, depth, medium):
    kz = k * np.sin(alpha)
    kf = inside(alpha, medium)
    squared = kz**2 + k**2 * (-2 * medium[0] + 2j * medium[1]) * sharp
    rhs = np.zeros(len(grid), complex)
    rhs[0] = 2j * kz
    strength = 1e-4 * kz
    surface = []
    for sign in (1, -1):
        changed = squared.copy()
        changed[200 + int(round(depth / step))] -= sign * strength / step
        surface.append(solve_wave(changed, step, kz, kf, rhs)[0])
    return (surface[0] - surface[1]) / (2 * strength)


both_factors = abs(layer_response(critical, 30.0, lossless)
                   / layer_response(critical, 30.0, (0.0, 0.0)))**2
assert abs(both_factors - 16) < 0.03


# Normalized pore amplitude; complex normal momentum transfer is allowed
def pore_amplitude(qy, qz):
    x = radius * np.sqrt(qy**2 + qz**2 + 0j)
    return 3 * (np.sin(x) - x * np.cos(x)) / x**3


def pore_by_slices(qy, qz):
    def slice_value(z):
        rho = np.sqrt(max(radius**2 - z**2, 0.0))
        return 2 * np.pi * rho * j1(qy * rho) / qy * np.exp(1j * qz * z)
    real = quad(lambda z: slice_value(z).real, -radius, radius)[0]
    imag = quad(lambda z: slice_value(z).imag, -radius, radius)[0]
    return (real + 1j * imag) / (4 * np.pi * radius**3 / 3)


pore_power = []
for ratio in (0.5, 1.0, 2.0):
    qz = inside(incident, film) + inside(ratio * critical, film)
    amplitude = pore_amplitude(lateral_q, qz)
    assert abs(amplitude - pore_by_slices(lateral_q, qz)) < 1e-6
    pore_power.append(abs(amplitude)**2)


# Field in a film on a base; equal media describe a deep matched medium
def film_field(z, alpha, layer, base):
    kz, kf, kb = k * np.sin(alpha), inside(alpha, layer), inside(alpha, base)
    r_top = (kz - kf) / (kz + kf)
    r_base = (kf - kb) / (kf + kb)
    scale = 2 * kz / (kz + kf) / (1 + r_top * r_base * np.exp(2j * kf * thickness))
    return scale * (np.exp(1j * kf * z)
                    + r_base * np.exp(1j * kf * (2 * thickness - z)))


film_grid = np.linspace(0, thickness, 3001)
for ratio in (0.9, 1.0, 1.05, 1.3, 2.0):
    alpha = ratio * critical
    kz = k * np.sin(alpha)
    rhs = np.zeros(len(film_grid), complex)
    rhs[0] = 2j * kz
    numerical = solve_wave(np.full(len(film_grid), inside(alpha, film)**2),
                           film_grid[1], kz, inside(alpha, silicon), rhs)
    formula = film_field(film_grid, alpha, film, silicon)
    assert np.max(abs(numerical - formula)) < 3e-3 * np.max(abs(formula))

depths = (np.arange(300) + 0.5) * thickness / 300


def depth_average(alphas, layer, base):
    """Exit factor averaged over pores, weighted by the incident intensity."""
    weight = abs(film_field(depths, incident, layer, base))**2
    outgoing = abs(film_field(depths[:, None], alphas[None, :], layer, base))**2
    return weight @ outgoing / weight.sum()


angles = np.linspace(0.5003, 2.0, 6001) * critical
angle_step = np.degrees(angles[1] - angles[0])
sigma = resolution_deg / (2 * np.sqrt(2 * np.log(2)))
reach = int(5 * sigma / angle_step)
kernel = np.exp(-0.5 * (np.arange(-reach, reach + 1) * angle_step / sigma)**2)
kernel /= kernel.sum()
curves = {
    "surface pore": abs(transmission(angles, film))**2,
    "layer, matched base": depth_average(angles, film, film),
    "film on silicon": depth_average(angles, film, silicon),
}
lossless_film = depth_average(angles, lossless, (silicon[0], 0.0))

# Attenuation caused by independent pores, integrated over all directions
volume = 4 * np.pi * radius**3 / 3
skeleton_electrons = film_electrons / (1 - porosity)
theta = (np.arange(40000) + 0.5) * np.pi / 40000
q_values = 2 * k * np.sin(theta / 2)
angular = np.sum(abs(pore_amplitude(q_values, 0.0))**2
                 * 2 * np.pi * np.sin(theta)) * np.pi / 40000
scatter_rate = (porosity / volume
                * (electron_radius * skeleton_electrons * volume)**2 * angular)
rough_change = (abs(emission_ratio(critical, 30.0, lossless, rough))**2
                / abs(emission_ratio(critical, 30.0, lossless))**2 - 1)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("photon energy", energy_eV / 1000, "keV")
show("wavelength", wavelength, "nm")
show("film electron density", film_electrons, "nm^-3")
show("silicon electron density", silicon_electrons, "nm^-3")
show("film attenuation length", film_attenuation / 1000, "um")
show("silicon attenuation length", silicon_attenuation / 1000, "um")
show("film thickness", thickness, "nm")
show("pore radius", radius, "nm")
show("porosity", porosity * 100, "%")
show("incident angle", np.degrees(incident), "deg")
show("film delta", film[0])
show("film beta", film[1])
show("film beta/delta", film[1] / film[0])
show("film critical angle", np.degrees(critical), "deg")
show("film critical angle", critical * 1000, "mrad")
show("silicon critical angle", np.degrees(critical_si), "deg")
show("kz at film critical angle", k * np.sin(critical), "1/nm")
show("lossless exit factor at critical, wave solver",
     abs(emission_ratio(critical, 0.0, lossless))**2)
show("entrance times exit factor at critical, wave solver", both_factors)
show("exit factor at 20 critical angles, wave solver", born_limit)
show("lossless lower half-height angle", np.degrees(half_low), "deg")
show("lossless upper half-height angle", np.degrees(half_high), "deg")
show("film exit factor at critical", lossy_height(film[1] / film[0]))
for b in (0.001, 0.1):
    show(f"exit factor at critical for beta/delta={b}", lossy_height(b))
show("intensity escape depth at critical",
     1 / (2 * inside(critical, film).imag), "nm")
show("entrance factor at incident angle", abs(transmission(incident, film))**2)
for name, curve in curves.items():
    place = np.argmax(curve)
    show(name + ", value at critical", np.interp(critical, angles, curve))
    show(name + ", peak factor", curve[place])
    show(name + ", peak angle", np.degrees(angles[place]), "deg")
    show(name + ", peak after resolution",
         np.max(np.convolve(curve, kernel, mode="same")))
show("lossless film on silicon, largest factor on scan grid", np.max(lossless_film))
show("lossless film on silicon, peak angle",
     np.degrees(angles[np.argmax(lossless_film)]), "deg")
show("detector resolution FWHM", resolution_deg, "deg")
show("lateral momentum transfer", lateral_q, "1/nm")
for ratio, power in zip((0.5, 1.0, 2.0), pore_power):
    show(f"pore form factor squared at {ratio} critical", power)
show("surface roughness", roughness, "nm")
show("roughness change of exit factor", rough_change * 100, "%", 2)
show("pore scattering / absorption rate",
     100 * scatter_rate * film_attenuation, "%", 2)
true_product = porosity * (1 - porosity)
show("true porosity product phi(1-phi)", true_product)
show("product inferred at critical if exit factor ignored, surface pores only",
     true_product * lossy_height(film[1] / film[0]))
print("done: every assertion held")
```

It prints:

```
photon energy: 8 keV
wavelength: 0.155 nm
film electron density: 350 nm^-3
silicon electron density: 700 nm^-3
film attenuation length: 300 um
silicon attenuation length: 70 um
film thickness: 300 nm
pore radius: 1 nm
porosity: 30 %
incident angle: 0.3 deg
film delta: 3.77e-06
film beta: 4.111e-08
film beta/delta: 0.0109
film critical angle: 0.1573 deg
film critical angle: 2.746 mrad
silicon critical angle: 0.2225 deg
kz at film critical angle: 0.1113 1/nm
lossless exit factor at critical, wave solver: 4
entrance times exit factor at critical, wave solver: 16
exit factor at 20 critical angles, wave solver: 1.003
lossless lower half-height angle: 0.1113 deg
lossless upper half-height angle: 0.1729 deg
film exit factor at critical: 3.453
exit factor at critical for beta/delta=0.001: 3.825
exit factor at critical for beta/delta=0.1: 2.585
intensity escape depth at critical: 60.83 nm
entrance factor at incident angle: 1.167
surface pore, value at critical: 3.452
surface pore, peak factor: 3.65
surface pore, peak angle: 0.155 deg
surface pore, peak after resolution: 3.476
layer, matched base, value at critical: 0.7432
layer, matched base, peak factor: 1.433
layer, matched base, peak angle: 0.1657 deg
layer, matched base, peak after resolution: 1.405
film on silicon, value at critical: 0.7627
film on silicon, peak factor: 2.945
film on silicon, peak angle: 0.1729 deg
film on silicon, peak after resolution: 2.06
lossless film on silicon, largest factor on scan grid: 239.4
lossless film on silicon, peak angle: 0.158 deg
detector resolution FWHM: 0.01 deg
lateral momentum transfer: 0.5 1/nm
pore form factor squared at 0.5 critical: 0.9466
pore form factor squared at 1.0 critical: 0.9443
pore form factor squared at 2.0 critical: 0.9246
surface roughness: 0.5 nm
roughness change of exit factor: 0.31 %
pore scattering / absorption rate: 0.64 %
true porosity product phi(1-phi): 0.21
product inferred at critical if exit factor ignored, surface pores only: 0.725
done: every assertion held
```
